# Counting constraints per atom in SiO2 and GeSe2 glass networks: test program

```python
# Result under test: an AX2 network (A has 4 neighbours, X has 2) has
# 3 constraints per atom when angles at X are dropped (SiO2), and
# 11/3 when they are kept (GeSe2).  Constraints are fixed bond lengths
# and the independent fixed angles at each atom.
# N = atoms, C = constraints, r = neighbours of an atom,
# f = fraction of X angles kept, s = number of terminal X atoms.
# A zero mode is a displacement that changes no constraint to first order.
from fractions import Fraction
from itertools import combinations
import numpy as np
from scipy import constants
from scipy.integrate import quad


def lengths_and_angles(flat):
    vectors = flat.reshape(-1, 3)
    lengths = np.sqrt((vectors**2).sum(axis=1))
    angles = [np.arccos(vectors[i] @ vectors[j] / (lengths[i] * lengths[j]))
              for i, j in combinations(range(len(vectors)), 2)]
    return np.concatenate([lengths, angles])


def independent_angles(vectors):
    """Rank of all lengths and angles of a star, less its lengths."""
    flat = np.array(vectors, dtype=float).ravel()
    step = 1e-5
    columns = []
    for k in range(flat.size):
        shift = np.zeros(flat.size)
        shift[k] = step
        columns.append((lengths_and_angles(flat + shift)
                        - lengths_and_angles(flat - shift)) / (2 * step))
    singular = np.linalg.svd(np.array(columns).T, compute_uv=False)
    return int((singular > 1e-6).sum()) - len(vectors)


def build_network(cells, distortion, cuts=0):
    """Periodic corner-sharing tetrahedra; lengths in units of the A-X bond.
    Each cut replaces one bridging X by two terminal X atoms."""
    rng = np.random.default_rng(7)
    base = [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)]
    directions = [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]
    period = 4 * cells
    first = [tuple(int(4 * c + b) for c, b in zip(cell, site))
             for cell in np.ndindex(cells, cells, cells) for site in base]
    second = [tuple((p + 1) % period for p in site) for site in first]
    index = {site: i for i, site in enumerate(first + second)}
    n_a = len(index)
    cut_set = set(range(0, 20 * cuts, 20))
    bonds, n_atoms, serial = [], n_a, 0
    for site in first:
        for d in directions:
            partner = tuple((p + q) % period for p, q in zip(site, d))
            half = np.array(d) / np.sqrt(3)
            bonds.append((index[site], n_atoms, half))
            if serial in cut_set:
                n_atoms += 1
            bonds.append((index[partner], n_atoms, -half))
            n_atoms += 1
            serial += 1
    moved = distortion * rng.standard_normal((n_atoms, 3))
    stars = [[] for _ in range(n_atoms)]
    for a, x, ideal in bonds:
        vector = ideal + moved[x] - moved[a]
        stars[a].append((x, vector))
        stars[x].append((a, -vector))
    return n_a, stars, len(bonds)


def analyse(network, kept_x):
    """Enumerate C, then find zero modes from the whole constraint matrix.
    Fixing lengths and angles equals fixing all dot products in a star."""
    n_a, stars, n_bonds = network
    n_atoms = len(stars)
    count, rows = n_bonds, []
    for centre in list(range(n_a)) + list(kept_x):
        star = stars[centre]
        count += independent_angles([v for _, v in star])
        for i in range(len(star)):
            for j in range(i, len(star)):
                row = np.zeros((n_atoms, 3))
                for here, other in ((i, j), (j, i)):
                    row[star[here][0]] += star[other][1]
                    row[centre] -= star[other][1]
                rows.append(row.ravel())
    singular = np.linalg.svd(np.array(rows), compute_uv=False)
    nonzero = singular[singular > 1e-10 * singular[0]]
    rank = len(nonzero)
    return dict(N=n_atoms, C=count, zero=3 * n_atoms - rank,
                redundant=count - rank, least=nonzero[-1] / nonzero[0])


def bridging(network):
    n_a, stars, _ = network
    return [i for i in range(n_a, len(stars)) if len(stars[i]) == 2]


# Independent angles at one atom, from numerical derivatives
tetrahedron = np.array([(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)])
tetrahedron = tetrahedron / np.sqrt(3)
for r in (2, 3, 4):
    found = independent_angles(tetrahedron[:r])
    assert found == 2 * r - 3
    print(f"r = {r}: all angles {r*(r-1)//2}, independent angles {found}")


def per_atom(r, angles_kept):
    return Fraction(r, 2) + (2 * r - 3 if angles_kept else 0)


a_count = per_atom(4, True)
x_free, x_kept = per_atom(2, False), per_atom(2, True)
n_oxide = (a_count + 2 * x_free) / 3
n_selenide = (a_count + 2 * x_kept) / 3
print(f"constraints at Si or Ge: {a_count}")
print(f"constraints at O, angle dropped: {x_free}")
print(f"constraints at Se, angle kept: {x_kept}")
print(f"SiO2 per formula unit: {3*n_oxide}, per atom: {n_oxide}")
print(f"GeSe2 per formula unit: {3*n_selenide}, per atom: {n_selenide}"
      f" = {float(n_selenide):.4f}")

# Explicit distorted networks of two sizes
for cells in (1, 2):
    network = build_network(cells, 0.1)
    for name, kept, expected in (("SiO2", [], n_oxide),
                                 ("GeSe2", bridging(network), n_selenide)):
        result = analyse(network, kept)
        assert Fraction(result["C"], result["N"]) == expected
        assert result["zero"] == 3
        print(f"{name} network: N = {result['N']}, 3N = {3*result['N']}, "
              f"C = {result['C']}")
        print(f"  zero modes {result['zero']}, redundant constraints "
              f"{result['redundant']}")
        print(f"  least nonzero / largest singular value "
              f"{result['least']:.1e}")

# Half of the X angles kept
network = build_network(1, 0.1)
half_kept = analyse(network, bridging(network)[::2])
n_half = Fraction(half_kept["C"], half_kept["N"])
assert n_half == 3 + Fraction(2, 3) * Fraction(1, 2)
print(f"half of the X angles kept: {n_half} = {float(n_half):.4f} per atom")

# The ideal symmetric network has the same count but more zero modes
ideal = analyse(build_network(1, 0.0), [])
assert ideal["C"] == 3 * ideal["N"] and ideal["zero"] > 3
print(f"ideal symmetric SiO2 network: N = {ideal['N']}, C = {ideal['C']}")
print(f"  zero modes {ideal['zero']}, redundant {ideal['redundant']}")


# Terminal oxygens: formulas against an explicit cut network
def n_with_terminals(n_si, s):
    return 9 * n_si / (3 * n_si + s / 2)


def balancing_fraction(n_si, s):
    return 1.5 * s / (2 * n_si - s / 2)


cuts = 6
network = build_network(2, 0.1, cuts)
cut = analyse(network, [])
n_si, s = network[0], 2 * cuts
assert abs(cut["C"] / cut["N"] - n_with_terminals(n_si, s)) < 1e-12
assert cut["zero"] == 3 * cut["N"] - cut["C"] == 3 * s // 2
bridges = bridging(network)
restored = round(balancing_fraction(n_si, s) * len(bridges))
balanced = analyse(network, bridges[:restored])
assert balanced["C"] == 3 * balanced["N"]
print(f"cut network: terminal O {s}, N = {cut['N']}, C = {cut['C']}, "
      f"zero modes {cut['zero']}")
print(f"O angles restored to reach C = 3N: {restored}")

# Thin oxide film; rough density, chosen thickness and termination
thickness = 4.0       # nm
density = 2.2         # g/cm3
per_face = 5.0        # terminal O per nm2
molar_mass = 28.085 + 2 * 15.999
si_density = density / molar_mass * constants.N_A * 1e-21
si_area = si_density * thickness
s_area = 2 * per_face
n_film = n_with_terminals(si_area, s_area)
f_balance = balancing_fraction(si_area, s_area)
print(f"film: thickness {thickness:.1f} nm, density {density:.1f} g/cm3")
print(f"terminal O per face: {per_face:.1f} per nm2")
print(f"Si density: {si_density:.2f} per nm3")
print(f"Si per film area: {si_area:.1f} per nm2")
print(f"film constraints per atom: {n_film:.3f}")
print(f"change from 3: {100*(n_film/3-1):.2f} %")
print(f"missing constraints: {1.5*s_area:.1f} per nm2")
print(f"intact O-angle fraction that offsets this: {f_balance:.4f}")

# Thermal spread of a soft and a stiff angle (round model parameters)
temperature = 300.0
thermal = constants.k * temperature / constants.e
print(f"temperature {temperature:.0f} K, thermal energy {thermal:.5f} eV")
spreads = {}
for name, stiffness, centre in (("soft", 0.3, 145.0), ("stiff", 3.0, 100.0)):
    middle = np.radians(centre)

    def moment(power):
        return quad(lambda t: (t - middle)**power * np.sin(t)
                    * np.exp(-stiffness * (t - middle)**2 / (2 * thermal)),
                    0, np.pi, points=[middle], epsabs=1e-12)[0]

    mean = moment(1) / moment(0)
    spread = np.degrees(np.sqrt(moment(2) / moment(0) - mean**2))
    harmonic = np.degrees(np.sqrt(thermal / stiffness))
    spreads[name] = (spread, harmonic)
    print(f"{name} angle: stiffness {stiffness:.1f} eV/rad2, "
          f"centre {centre:.0f} deg")
    print(f"  spread {spread:.1f} deg, harmonic estimate {harmonic:.1f} deg")
# The solid-angle weight shifts the stiff result by under two per cent
assert abs(spreads["stiff"][0] / spreads["stiff"][1] - 1) < 0.02
assert spreads["soft"][0] > 2 * spreads["stiff"][0]

print("all tests passed")
```

Running it gives:

```
r = 2: all angles 1, independent angles 1
r = 3: all angles 3, independent angles 3
r = 4: all angles 6, independent angles 5
constraints at Si or Ge: 7
constraints at O, angle dropped: 1
constraints at Se, angle kept: 2
SiO2 per formula unit: 9, per atom: 3
GeSe2 per formula unit: 11, per atom: 11/3 = 3.6667
SiO2 network: N = 24, 3N = 72, C = 72
  zero modes 3, redundant constraints 3
  least nonzero / largest singular value 4.9e-03
GeSe2 network: N = 24, 3N = 72, C = 88
  zero modes 3, redundant constraints 19
  least nonzero / largest singular value 1.7e-02
SiO2 network: N = 192, 3N = 576, C = 576
  zero modes 3, redundant constraints 3
  least nonzero / largest singular value 9.0e-04
GeSe2 network: N = 192, 3N = 576, C = 704
  zero modes 3, redundant constraints 131
  least nonzero / largest singular value 1.7e-02
half of the X angles kept: 10/3 = 3.3333 per atom
ideal symmetric SiO2 network: N = 24, C = 72
  zero modes 12, redundant 12
cut network: terminal O 12, N = 198, C = 576, zero modes 18
O angles restored to reach C = 3N: 18
film: thickness 4.0 nm, density 2.2 g/cm3
terminal O per face: 5.0 per nm2
Si density: 22.05 per nm3
Si per film area: 88.2 per nm2
film constraints per atom: 2.944
change from 3: -1.85 %
missing constraints: 15.0 per nm2
intact O-angle fraction that offsets this: 0.0875
temperature 300 K, thermal energy 0.02585 eV
soft angle: stiffness 0.3 eV/rad2, centre 145 deg
  spread 14.8 deg, harmonic estimate 16.8 deg
stiff angle: stiffness 3.0 eV/rad2, centre 100 deg
  spread 5.3 deg, harmonic estimate 5.3 deg
all tests passed
```
